# How many heralded photon sources does a multiplexer need?: a numerical check

```python
"""
Result under test: with N independent heralded photon sources, each clicking
with probability p, at least one clicks with probability S = 1 - (1-p)^N.
The smallest N with S >= target is ceil(ln(1-target)/ln(1-p)); for p = 0.10
and target = 0.99 it is 44.
Symbols: mu   mean number of pairs per pulse in one source
         eta  total efficiency of the herald arm (threshold detector)
         r    squeezing parameter, proportional to pump power, mu = sinh(r)^2
         t    transmission of the heralded photon from source to output
"""
import math
import numpy as np
from scipy import constants
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.stats import binom

rng = np.random.default_rng(12345)


def success(n_sources, p):
    return 1 - (1 - p) ** n_sources


def sources_needed(p, target):
    return math.ceil(math.log(1 - target) / math.log(1 - p))


p_herald = 0.10
target = 0.99
n_real = math.log(1 - target) / math.log(1 - p_herald)
N = sources_needed(p_herald, target)

# Exact integer search for several heralding probabilities in percent.
for percent in (5, 10, 20, 30):
    count = 1
    while 100 * (100 - percent) ** count > 100 ** count:
        count += 1
    assert count == sources_needed(percent / 100, 0.99)
assert N == 44

# Distribution of the number of clicks, built source by source.
clicks = np.array([1.0])
for n in range(1, N + 1):
    clicks = np.convolve(clicks, [1 - p_herald, p_herald])
    at_least_one = clicks[1:].sum()
    assert abs(at_least_one - success(n, p_herald)) < 1e-12
    assert (at_least_one >= target) == (n == N)
mean_clicks = float(np.dot(np.arange(N + 1), clicks))

# Smallest heralding probability for which N sources still suffice.
p_min = 1 - (1 - target) ** (1 / N)
p_root = brentq(lambda q: binom.sf(0, N, q) - target, 0.01, 0.5, xtol=1e-13)
assert abs(p_min - p_root) < 1e-9

# Pair statistics of one source.
eta = 0.80
mu = p_herald / (eta * (1 - p_herald))
r = math.asinh(math.sqrt(mu))
size = 60
pairs = np.arange(size)
generator = np.diag(pairs[1:], -1) - np.diag(pairs[1:], 1)
state = expm(r * generator.astype(float))[:, 0]
pair_prob = state ** 2
thermal = mu ** pairs / (1 + mu) ** (pairs + 1.0)
assert np.max(np.abs(pair_prob - thermal)) < 1e-10

# Click probability and single-pair share, from sums over the evolved state.
click_given_n = 1 - (1 - eta) ** pairs
p_sum = float(np.dot(pair_prob, click_given_n))
assert abs(p_sum - p_herald) < 1e-10
single_pair = (1 + eta * mu) / (1 + mu) ** 2
assert abs(pair_prob[1] * eta / p_sum - single_pair) < 1e-9

# Loss of the heralded photon in the switch tree and in the delay line.
switch_loss_db = 0.2
stages = math.ceil(math.log2(N))
delay_ns = 10.0
group_index = 2.0
delay_loss_db_per_m = 1.0
delay_length = constants.c * delay_ns * 1e-9 / group_index
tree_db = stages * switch_loss_db
delay_db = delay_length * delay_loss_db_per_m
t = 10 ** (-(tree_db + delay_db) / 10)


def one_delivered(trans):
    """Chance of exactly one photon at the output, given a click."""
    total = 1 / (1 + trans * mu) ** 2
    silent = (1 - eta) / (1 + mu * (1 - (1 - eta) * (1 - trans))) ** 2
    return trans * mu / p_herald * (total - silent)


D = one_delivered(t)
one_given_n = np.zeros(size)
one_given_n[1:] = pairs[1:] * t * (1 - t) ** (pairs[1:] - 1)
D_sum = float(np.sum(pair_prob * click_given_n * one_given_n)) / p_sum
assert abs(D - D_sum) < 1e-9
delivered = success(N, p_herald) * D

# Simulation of the whole multiplexer: pairs, detectors, switch, loss.
trials, n_success, n_multi, n_one = 0, 0, 0, 0
for _ in range(4):
    batch = 50000
    made = rng.geometric(1 / (1 + mu), size=(batch, N)) - 1
    clicked = rng.binomial(made, eta) > 0
    any_click = clicked.any(axis=1)
    chosen = made[np.arange(batch), clicked.argmax(axis=1)][any_click]
    output = rng.binomial(chosen, t)
    trials += batch
    n_success += int(any_click.sum())
    n_multi += int((chosen > 1).sum())
    n_one += int((output == 1).sum())
# Tolerances are about five standard errors of the simulation.
assert abs(n_success / trials - success(N, p_herald)) < 1.2e-3
assert abs(n_multi / n_success - (1 - single_pair)) < 4e-3
assert abs(n_one / trials - delivered) < 6e-3

# Pump power shared by all sources and drifting from pulse to pulse.
drift = 0.05
nodes, weights = np.polynomial.hermite.hermgauss(40)


def click_at_power(relative_power):
    pairs_mean = np.sinh(r * relative_power) ** 2
    return eta * pairs_mean / (1 + eta * pairs_mean)


def success_with_drift(n_sources):
    p_nodes = click_at_power(1 + drift * math.sqrt(2) * nodes)
    silent = np.dot(weights, (1 - p_nodes) ** n_sources)
    return 1 - silent / math.sqrt(math.pi)


S_drift = success_with_drift(N)
power = 1 + drift * rng.standard_normal(4000000)
sampled = np.mean(rng.binomial(N, click_at_power(power)) > 0)
assert abs(sampled - S_drift) < 3e-4
assert S_drift < success(N, p_herald)
N_drift = 1
while success_with_drift(N_drift) < target:
    N_drift += 1

# Dark counts and cross two-photon absorption.
dark_rate = 100.0
gate_ns = 1.0
dark_per_gate = dark_rate * gate_ns * 1e-9
wavelength_nm = 1550.0
n2_cm2_per_W = 4.5e-14
beta_cm_per_GW = 0.5
k_per_cm = 2 * math.pi / (wavelength_nm * 1e-7)
tpa_ratio = beta_cm_per_GW * 1e-9 / (k_per_cm * n2_cm2_per_W)
xtpa_loss = 1 - math.exp(-2 * tpa_ratio * r)

print(f"heralding probability per source p = {p_herald:.2f}")
print(f"target success probability = {target:.2f}")
print(f"ln(1 - target) = {math.log(1 - target):.5f}")
print(f"ln(1 - p) = {math.log(1 - p_herald):.5f}")
print(f"N before rounding up = {n_real:.3f}")
print(f"smallest number of sources N = {N}")
for n in (1, 10, 22, N - 1, N):
    print(f"success with {n} sources = {success(n, p_herald):.5f}")
print(f"all-silent probability at N-1 = {1 - success(N-1, p_herald):.5f}")
print(f"all-silent probability at N = {1 - success(N, p_herald):.5f}")
print(f"mean number of clicks at N = {mean_clicks:.2f}")
print(f"smallest p for which N suffices = {p_min:.5f}")
print(f"allowed relative drop of p = {100*(1-p_min/p_herald):.2f} %")
print(f"herald-arm efficiency eta = {eta:.2f}")
print(f"mean pairs per pulse mu = {mu:.4f}")
print(f"squeezing parameter r = {r:.4f}")
print(f"single pair, given a click = {single_pair:.4f}")
print(f"more than one pair, given a click = {1-single_pair:.4f}")
print(f"loss per switch stage = {switch_loss_db:.1f} dB")
print(f"switch stages = {stages}")
print(f"switch-tree loss = {tree_db:.2f} dB")
print(f"delay time = {delay_ns:.0f} ns")
print(f"delay-line group index = {group_index:.1f}")
print(f"delay-line length = {delay_length:.3f} m")
print(f"delay-line loss per length = {delay_loss_db_per_m:.1f} dB/m")
print(f"delay-line loss = {delay_db:.2f} dB")
print(f"total transmission t = {t:.4f}")
print(f"one photon delivered, given a click, D = {D:.4f}")
print(f"one photon delivered per cycle, S*D = {delivered:.4f}")
print(f"simulated success at N = {n_success/trials:.4f}")
print(f"simulated one photon per cycle = {n_one/trials:.4f}")
print(f"shared pump drift, rms = {100*drift:.0f} %")
print(f"success at N with pump drift = {S_drift:.5f}")
print(f"sources needed with pump drift = {N_drift}")
print(f"dark-count rate = {dark_rate:.0f} 1/s")
print(f"detector gate = {gate_ns:.0f} ns")
print(f"dark counts per gate = {dark_per_gate:.1e}")
print(f"dark counts relative to p = {dark_per_gate/p_herald:.1e}")
print(f"wavelength = {wavelength_nm:.0f} nm")
print(f"silicon Kerr index n2 = {n2_cm2_per_W:.1e} cm2/W")
print(f"two-photon absorption beta = {beta_cm_per_GW:.1f} cm/GW")
print(f"ratio beta/(k n2) = {tpa_ratio:.3f}")
print(f"cross-absorption loss, full guide = {100*xtpa_loss:.1f} %")
print("PASS")
```

Running it gives:

```
heralding probability per source p = 0.10
target success probability = 0.99
ln(1 - target) = -4.60517
ln(1 - p) = -0.10536
N before rounding up = 43.709
smallest number of sources N = 44
success with 1 sources = 0.10000
success with 10 sources = 0.65132
success with 22 sources = 0.90152
success with 43 sources = 0.98922
success with 44 sources = 0.99030
all-silent probability at N-1 = 0.01078
all-silent probability at N = 0.00970
mean number of clicks at N = 4.40
smallest p for which N suffices = 0.09937
allowed relative drop of p = 0.63 %
herald-arm efficiency eta = 0.80
mean pairs per pulse mu = 0.1389
squeezing parameter r = 0.3645
single pair, given a click = 0.8566
more than one pair, given a click = 0.1434
loss per switch stage = 0.2 dB
switch stages = 6
switch-tree loss = 1.20 dB
delay time = 10 ns
delay-line group index = 2.0
delay-line length = 1.499 m
delay-line loss per length = 1.0 dB/m
delay-line loss = 1.50 dB
total transmission t = 0.5372
one photon delivered, given a click, D = 0.5284
one photon delivered per cycle, S*D = 0.5233
simulated success at N = 0.9906
simulated one photon per cycle = 0.5250
shared pump drift, rms = 5 %
success at N with pump drift = 0.98937
sources needed with pump drift = 45
dark-count rate = 100 1/s
detector gate = 1 ns
dark counts per gate = 1.0e-07
dark counts relative to p = 1.0e-06
wavelength = 1550 nm
silicon Kerr index n2 = 4.5e-14 cm2/W
two-photon absorption beta = 0.5 cm/GW
ratio beta/(k n2) = 0.274
cross-absorption loss, full guide = 18.1 %
PASS
```
